# Charge and dipole sum rules of a p-n junction

**Student:** For the abrupt silicon junction I have $V_{bi}=QW/(2\varepsilon)$, with $W$ the depletion width and $Q$ the positive charge per area. That came from two uniformly charged slabs with sharp edges. What survives if the edges are smeared out?

**Lecturer:** Two statements about the net charge density $\rho(x)$ survive, and your formula follows from them. Let $x$ run from the p side on the left to the n side on the right, with potentials $\psi_p$ and $\psi_n$ deep in the two bulks. Then

$$\int_{-\infty}^{\infty}\rho\,dx=0,\qquad \int_{-\infty}^{\infty}x\rho\,dx=\varepsilon(\psi_n-\psi_p)=\varepsilon V_{bi}.$$

Here $\rho$ counts ionised dopants and mobile carriers, and the polarisation of the crystal is contained in the permittivity $\varepsilon$. The field is $E=-d\psi/dx$, and $V_{bi}=\psi_n-\psi_p$ is positive.

**Student:** Under which premises?

**Lecturer:** There are four:

1. The junction is planar, so everything depends on $x$ alone.
2. The permittivity $\varepsilon$ is uniform.
3. The field tends to zero at both ends.
4. The integral $\int|x||\rho|\,dx$ is finite, and so is $\int|\rho|\,dx$.

**Student:** Where is equilibrium in that list?

**Lecturer:** Behind the third premise. In equilibrium the Fermi level is flat. Far from the junction the doping is uniform and the bulk is neutral, which fixes the distance from the band edges to the Fermi level. The band edges are then flat there, so $\psi$ is constant and $E$ vanishes.

## First derivation: moments of Poisson's equation

**Student:** Start with the charge.

**Lecturer:** Poisson's equation in one dimension reads

$$\varepsilon\frac{dE}{dx}=\rho.$$

Integrate it from end to end:

$$\int_{-\infty}^{\infty}\rho\,dx=\varepsilon\,[E(\infty)-E(-\infty)]=0.$$

For the dipole, multiply by $x$ first and integrate by parts between $-a$ and $b$, both $a$ and $b$ positive:

$$\int_{-a}^{b}x\rho\,dx=\varepsilon\,[\,bE(b)+aE(-a)\,]-\varepsilon\int_{-a}^{b}E\,dx.$$

Since $E=-d\psi/dx$, the last term equals $+\varepsilon[\psi(b)-\psi(-a)]$.

**Student:** You want to drop the boundary terms. But $E(b)\to0$ does not by itself make $bE(b)$ vanish, because $b$ grows.

**Lecturer:** The fourth premise settles that. Integrating Poisson's equation from $b$ to the far right, where the field is zero, gives

$$E(b)=-\frac1\varepsilon\int_b^\infty\rho\,dx.$$

In this integral $x\ge b$, so

$$b\,|E(b)|\le\frac1\varepsilon\int_b^\infty x\,|\rho|\,dx.$$

The right-hand side is the tail of a convergent integral and tends to zero. The same argument on the left removes $aE(-a)$. Letting $a$ and $b$ go to infinity leaves

$$\int_{-\infty}^{\infty}x\rho\,dx=\varepsilon(\psi_n-\psi_p).$$

**Student:** I could have put the origin somewhere else. Does the moment change?

**Lecturer:** Move the origin to $x_0$. The moment becomes

$$\int(x-x_0)\rho\,dx=\int x\rho\,dx-x_0\int\rho\,dx,$$

and the last integral is zero by the first sum rule. The dipole is therefore independent of the origin.

**Student:** And the carrier statistics?

**Lecturer:** No step used a relation between carrier density and potential. Boltzmann and Fermi-Dirac statistics can give different $\rho(x)$ and different $V_{bi}$, but each pair obeys the same two equations.

## Second derivation: superposition of charged sheets

**Student:** Integration by parts hides the physics from me. Can I get the result without solving or integrating a differential equation?

**Lecturer:** Yes, by adding the fields of thin sheets. Cut the junction into slices. The slice at $x'$ carries the charge per area $\rho(x')\,dx'$. By Gauss's law and mirror symmetry, a sheet of charge $\sigma$ per area produces a field of magnitude $|\sigma|/(2\varepsilon)$ on each side, pointing away from it if $\sigma$ is positive. Add all slices, and allow a uniform field $E_0$ from sources outside:

$$E(x)=E_0+\frac{1}{2\varepsilon}\left[\int_{-\infty}^{x}\rho\,dx'-\int_{x}^{\infty}\rho\,dx'\right].$$

**Student:** Then you cannot assume neutrality. You have to prove it again.

**Lecturer:** Call the total charge per area $S$. At the far right all slices lie to the left, and at the far left all lie to the right. The two end conditions are

$$E_0+\frac{S}{2\varepsilon}=0,\qquad E_0-\frac{S}{2\varepsilon}=0.$$

Their sum gives $E_0=0$ and their difference gives $S=0$. That is the first sum rule.

**Student:** Now the potential.

**Lecturer:** A sheet at $x'$ contributes $-\sigma|x-x'|/(2\varepsilon)$ to the potential, up to a constant. Its negative slope is the field just described. Compare the points $X$ and $-X$, with $X>0$; the constants cancel:

$$\psi(X)-\psi(-X)=\frac1\varepsilon\int_{-\infty}^{\infty}K_X(x')\rho(x')\,dx',$$

$$K_X(x')=\tfrac12\left(|X+x'|-|X-x'|\right).$$

For a sheet between the two points, $|x'|\le X$, the weight is $K_X=x'$. For a sheet to the right of both it is $X$, and for one to the left of both it is $-X$.

**Student:** So a positive sheet in the middle, at $x'=0$, contributes nothing?

**Lecturer:** Right: it is equally far from both points, so it contributes equally to both potentials and cancels in their difference. Moved towards $X$, it raises $\psi(X)$ relative to $\psi(-X)$ in proportion to its displacement. This is how the weight $x'$ arises.

**Student:** The sheets outside the interval have the wrong weight, though.

**Lecturer:** Their weight obeys $|K_X(x')|\le|x'|$, and $|x'||\rho|$ has a finite integral. By the dominated convergence theorem the limit $X\to\infty$ may be taken under the integral, where $K_X(x')\to x'$. Hence

$$\psi_n-\psi_p=\frac1\varepsilon\int_{-\infty}^{\infty}x'\rho(x')\,dx'.$$

This is the second sum rule again.

## From the dipole to the centroid distance

**Student:** Where does my $Q$ come in? The p-type bulk is full of positive holes and negative acceptors. Which of them is "the positive charge"?

**Lecturer:** Use the net density. Let $\rho_+$ equal $\rho$ where $\rho$ is positive and zero elsewhere, and let $\rho_-$ equal $-\rho$ where $\rho$ is negative and zero elsewhere. Then $\rho=\rho_+-\rho_-$, and the first sum rule says that both parts have the same total:

$$Q=\int\rho_+\,dx=\int\rho_-\,dx.$$

Define the centroids

$$x_\pm=\frac1Q\int x\rho_\pm\,dx.$$

The dipole is $Q(x_+-x_-)$. With $d=x_+-x_-$ the second sum rule becomes

$$V_{bi}=\frac{Qd}{\varepsilon}.$$

Since $V_{bi}$ and $Q$ are positive, so is $d$: the positive centroid lies on the n-side of the negative one.

**Student:** Show me that this returns my slabs.

**Lecturer:** Take the depletion model: $\rho=qN_D$ for $0<x<x_n$, $\rho=-qN_A$ for $-x_p<x<0$, and zero elsewhere. Here $q$ is the elementary charge. The centroids sit at the slab centres, $x_+=x_n/2$ and $x_-=-x_p/2$, so

$$d=\frac{x_n+x_p}{2}=\frac W2,\qquad V_{bi}=\frac{QW}{2\varepsilon}.$$

Neutrality, $N_Dx_n=N_Ax_p$, gives $x_n=WN_A/(N_A+N_D)$. Therefore

$$Q=\frac{qN_AN_D}{N_A+N_D}\,W,\qquad W=\sqrt{\frac{2\varepsilon V_{bi}}{q}\,\frac{N_A+N_D}{N_AN_D}}.$$

**Student:** Numbers, please, and a check that does not use the sum rule.

**Lecturer:** For silicon use the relative permittivity 11.7 at 300 K (compiled value, Ioffe Institute). The rest is a model: assumed doping $N_A=$ 5 × 10¹⁶ cm⁻³ and $N_D=$ 2 × 10¹⁷ cm⁻³, and an assumed built-in potential of 0.8 V. The formulas give:

| Quantity | Value |
|---|---|
| $W$ | 161 nm |
| $d=W/2$ | 80.4 nm |
| $Q/q$ | 6.43 × 10¹¹ cm⁻² |
| $Q/\varepsilon$ | 9.95 × 10⁴ V/cm |

For the check, integrate the field across each slab. It rises linearly in magnitude from zero at the outer edge to $Q/\varepsilon$ at $x=0$, so the drops are triangle areas:

$$V_p=\frac{qN_Ax_p^2}{2\varepsilon},\qquad V_n=\frac{qN_Dx_n^2}{2\varepsilon}.$$

They come to 0.640 V and 0.160 V, and their sum is 0.800 V, the potential we put in.

**Student:** That still has sharp edges. Give me a charge with tails, and tell me whether $d=W/2$ survives.

**Lecturer:** Take a model in which the charge responds linearly to the potential. With the potential zero at $x=0$ and the bulk values $\pm V_{bi}/2$, let

$$\rho=\frac{\varepsilon}{\lambda^2}\left(\pm\frac{V_{bi}}2-\psi\right),$$

with the upper sign for $x>0$, the lower for $x<0$, and $\lambda$ a fixed screening length. Poisson's equation then has the solution

$$\psi=\pm\frac{V_{bi}}{2}\left(1-e^{-|x|/\lambda}\right),\qquad \rho=\pm\frac{\varepsilon V_{bi}}{2\lambda^2}\,e^{-|x|/\lambda}.$$

Both $\psi$ and its slope are continuous at $x=0$. Integration over one side gives $Q=\varepsilon V_{bi}/(2\lambda)$ and a centroid at distance $\lambda$ from the origin. So $d=2\lambda$, and $Qd=\varepsilon V_{bi}$ as required.

**Student:** So $V_{bi}=Qd/\varepsilon$ is the general statement, and $d=W/2$ belongs to the slabs.

**Lecturer:** Yes. In the slab model $d$ grows as $\sqrt{V_{bi}}$ at fixed doping. In the linear model $d$ stays at $2\lambda$ and $Q$ grows in proportion to $V_{bi}$. The product $Qd$ is the same function of $V_{bi}$ in both.

## What each route assumes

**Student:** If both routes use your four premises, what is the difference between them?

**Lecturer:** They use them in different places.

- **The moment route** uses Poisson's equation at each point. The zero end fields give neutrality, and the finite first moment removes the boundary terms. As written, it takes $\rho$ to be an ordinary function without charged sheets.
- **The sheet route** uses Gauss's law for one sheet, mirror symmetry and linear superposition. The zero end fields remove both $S$ and $E_0$, and the finite first moment justifies the limit $X\to\infty$. A real charged sheet enters as one more term in the sum.

**Student:** Suppose there is a charged sheet $\sigma$ at $x_s$. Does the first route fail?

**Lecturer:** It needs one extra step. The field jumps by $\sigma/\varepsilon$ at $x_s$, so integrate by parts on each side separately. The two new boundary terms add up to $-\varepsilon x_s(\sigma/\varepsilon)=-\sigma x_s$. Moved to the other side, this is the sheet's own contribution to the dipole, and the sum rule keeps its form.

**Student:** And if the permittivity varies with $x$?

**Lecturer:** Then mirror symmetry about a sheet is lost in general, and the second route cannot use its kernel. The first can be repeated with $D=\varepsilon(x)E$ and $dD/dx=\rho$. For bounded $\varepsilon(x)$, $D$ vanishes at both ends, so neutrality remains. The dipole becomes

$$\int_{-\infty}^{\infty}x\rho\,dx=-\int_{-\infty}^{\infty}D\,dx=\int_{-\infty}^{\infty}\varepsilon(x)\frac{d\psi}{dx}\,dx.$$

For uniform $\varepsilon$ the factor comes out of the integral, and what remains is $\varepsilon(\psi_n-\psi_p)$.